# Spin symmetry and band splitting in collinear magnets without spin-orbit coupling, part 2

We classify the spin splitting of bands in commensurate collinear magnets without spin-orbit coupling, in Hartree atomic units. The Hamiltonian is $H=h_0+\sigma_z b$ with real kernels. Its spin blocks are $H_s=h_0+s\,b$, $s=\pm1$ ($\uparrow,\downarrow$), with ordered energies $\varepsilon_{ns}(\mathbf k)$ and splitting $\Delta_n=\varepsilon_{n\uparrow}-\varepsilon_{n\downarrow}$.

A symmetry $[S\|g]$ pairs a spin operation $S$ with a space operation $g=\{R|\mathbf t\}$, $\mathbf r\to R\mathbf r+\mathbf t$. Its sign $\eta(g)=\pm1$ is defined by $S\sigma_zS^{-1}=\eta\sigma_z$; a flip has $\eta=-1$. Spin operations with $\eta=+1$ are symmetries by themselves and form the spin-only group. $\Lambda$ is the lattice of translations with $\eta=+1$, $E$ the identity, $T$ time reversal. Earlier results:

$$\varepsilon_{ns}(-\mathbf k)=\varepsilon_{ns}(\mathbf k).\tag{2}$$

$$\varepsilon_{n,\eta s}(R\mathbf k)=\varepsilon_{ns}(\mathbf k).\tag{3}$$

$$\Delta_n(\pm R\mathbf k)=\eta(g)\,\Delta_n(\mathbf k).\tag{4}$$

The Laue group $G=G_0\times\{\pm E\}$, with $G_0$ proper rotations, contains all $\pm R$; $H_0$ contains those from $\eta=+1$.

- Class I: no flip.
- Class II: some flip has $R=\pm E$; all $\Delta_n=0$.
- Class III (altermagnets): flips exist, none with $R=\pm E$. Then $\chi(R)=+1$ on $H_0$, $-1$ on $G-H_0$. There are ten inequivalent pairs $G,H_0$.

Section 1: a two-site model has splitting proportional to $\sin(k_xa)\sin(k_ya)$ at leading order for strong exchange.

Section 5: adding $s\lambda\sin(k_zc)$ (imaginary hopping) on both magnetic sites of an inversion-flip magnet keeps (3), breaks (2), and gives $|\Delta_n|\le2\lambda$.

Section 6: $M=N_\uparrow-N_\downarrow$, in electrons per cell, vanishes in classes II and III. In a class I compensated ferrimagnet, $M=0$ at zero temperature because equal numbers of bands of each spin lie below a common gap.

Section 7: for $A\in G-H_0$, $\Delta_n=0$ wherever $A\mathbf k=\mathbf k$ up to a reciprocal vector. This includes $\Gamma$, the axis of each proper rotation in $G-H_0$, and the plane normal to each twofold one.

Section 8 continues with the form of $\Delta_n$ near $\Gamma$.

**Lowest degree.** Suppose band $n$ is nondegenerate at $\Gamma$ within each spin block. Then $\Delta_n$ is analytic near $\Gamma$. Relation (4) preserves the degree of a homogeneous polynomial, so each Taylor term $p$ of degree $\ell$ obeys $p(R\mathbf k)=\chi(R)p(\mathbf k)$ separately. Let $D(R)p(\mathbf k)=p(R^{-1}\mathbf k)$. The operator $\Pi=|G|^{-1}\sum_R\chi(R)D(R)$ projects onto these polynomials, so their number is $n_\ell=\operatorname{tr}\Pi$. In coordinates that diagonalize $R^{-1}$, with eigenvalues $\lambda_i$, each monomial is an eigenvector of $D(R)$ with eigenvalue $\lambda_1^{a}\lambda_2^{b}\lambda_3^{c}$, $a+b+c=\ell$. The sum of these is the coefficient of $t^\ell$ in $\prod_i(1-t\lambda_i)^{-1}=1/\det(1-tR^{-1})$. Renaming $R^{-1}\to R$ in the group sum, with $\chi(R^{-1})=\chi(R)$, gives the Molien formula

$$n_\ell=\frac1{|G|}\sum_{R\in G}\chi(R)\,[t^\ell]\,\frac{1}{\det(1-tR)} .$$

For $\ell=0$ the sum is $\sum\chi=0$. For odd $\ell$ the terms $R$ and $-R$ cancel, and for even $\ell$ they are equal, so the average over $G_0$ suffices.

For $\ell=2$ the coefficient is $\sum_{i\le j}\lambda_i\lambda_j=\tfrac12[(\operatorname{tr}R)^2+\operatorname{tr}R^2]$. It equals $\tfrac12(9+3)=6$ for $E$, $\tfrac12(1+3)=2$ for a half turn and $\tfrac12(1-1)=0$ for a quarter turn. The group $D_4$ has $E$, $C_{2z}$, two quarter turns and two pairs of in-plane half turns. With $H_0=mmm$ one pair has $\chi=+1$ and the other $-1$, so $n_2=(6+2+2\cdot2-2\cdot2-0)/8=1$. With $H_0=4/m$ both pairs have $-1$, so $n_2=(6+2+0-4\cdot2)/8=0$ and the expansion starts higher.

The table gives all ten cases, with the main axis along $z$, $w=k_x+ik_y$, and $p$ the number of nodal planes through $\Gamma$ fixed by section 7.

| $G$ | $H_0$ | $\ell$ | $n_\ell$ | $p$ | leading form |
|---|---|---|---|---|---|
| $2/m$ | $\bar1$ | 2 | 2 | 1 | $k_xk_z,\ k_yk_z$ |
| $mmm$ | $2/m$ | 2 | 1 | 2 | $k_xk_y$ |
| $4/m$ | $2/m$ | 2 | 2 | 0 | $\operatorname{Re}w^2,\ \operatorname{Im}w^2$ |
| $4/mmm$ | $mmm$ | 2 | 1 | 2 | $\operatorname{Im}w^2$ |
| $4/mmm$ | $4/m$ | 4 | 1 | 4 | $\operatorname{Im}w^4$ |
| $\bar3m$ | $\bar3$ | 4 | 1 | 3 | $k_z\operatorname{Re}w^3$ |
| $6/m$ | $\bar3$ | 4 | 2 | 1 | $k_z\operatorname{Re}w^3,\ k_z\operatorname{Im}w^3$ |
| $6/mmm$ | $\bar3m$ | 4 | 1 | 4 | $k_z\operatorname{Im}w^3$ |
| $6/mmm$ | $6/m$ | 6 | 1 | 6 | $\operatorname{Im}w^6$ |
| $m\bar3m$ | $m\bar3$ | 6 | 1 | 6 | $(k_x^2-k_y^2)(k_y^2-k_z^2)(k_z^2-k_x^2)$ |

The forms are checked by substitution. A rotation by $\theta$ about $z$ multiplies $w^m$ by $e^{im\theta}$; the half turn about $x$ sends $w\to w^*$, $k_z\to-k_z$; and once $n_\ell$ independent covariant polynomials are found, the list is complete. Whether Re or Im appears in the rows ($4/mmm$, $mmm$), ($\bar3m$, $\bar3$) and ($6/mmm$, $\bar3m$) depends on the orientation of the axes. The table takes the half turn about $x$ as spin-reversing in the first two and spin-preserving in the third; for $\bar3m$ with the twofold axis along $y$ the form would be $k_z\operatorname{Im}w^3$. A polynomial that vanishes on a plane is divisible by the linear form of that plane, so $p\le\ell$, and for $p=\ell$ the leading form is the product of these linear forms. For $\bar3m$ the factor $k_z$ is not backed by a flip, so the plane $k_z=0$ is nodal in leading order only. Degrees 2, 4, 6 are called d-, g- and i-wave. The degree is a lower limit for a given band, reached unless the coefficients vanish by accident. For bands degenerate at $\Gamma$ the expansion does not apply, while (4) and the nodes of section 7 still do.

The program finds the ten groups by closure from generators, and asserts that the Molien count equals the rank of explicitly projected monomials at each degree up to the lowest.

## 9. A model with eight geometries

The model has one s orbital on each atom and round parameters; it describes no material. The Bloch matrix is

$$[H_s(\mathbf k)]_{ij}=\delta_{ij}\,e_i(s)+\sum_{\mathbf d}t(|\mathbf d|)\,e^{i\mathbf k\cdot\mathbf d},\qquad t(d)=-0.05\,e^{-(d-3.5)/1.0}\ \text{Ha},$$

where $\mathbf d=\mathbf r_j+\mathbf L-\mathbf r_i\neq0$ runs up to 10.5 bohr and $d$ is in bohr. Magnetic sites carry $m_i=\pm1$ and $e_i=-s\,m_iJ$ with $J=0.3$ Ha; ligands X have $e_i=0.2$ Ha. The exchange field is fixed, not self-consistent. Moments are taken at one electron per cell with $kT=0.005$ Ha on a $12^3$ mesh. At $\Gamma$ all off-diagonal elements are negative, so the lowest level is nondegenerate by the Perron–Frobenius theorem, and section 8 applies to band 1.

The class is obtained from the atom list alone, by a search over all lattice-preserving matrices and translations; operations are counted modulo $\Lambda$. The spectra come from diagonalization, which knows nothing of the search. For all eight cells the program asserts (2) and (3) at random $\mathbf k$ to $10^{-11}$ Ha, and that matrices occur with both signs exactly in class II. Printed values of order $10^{-16}$ are rounding noise and are written as 0 here.

The tetragonal cell has $a=8$, $c=5$ bohr. The rutile-type cell has, in fractional coordinates, A at $(0,0,0)$, B at $(\tfrac12,\tfrac12,\tfrac12)$, ligands at $\pm(u,u,0)$ and at $(\tfrac12,\tfrac12,\tfrac12)\pm(u',-u',0)$, with $u=u'=0.3$; the distorted cell has $u'=0.27$. The three low-symmetry cells hold one pair of magnetic sites and one pair of ligands at general positions of the tetragonal cell, related by $-\mathbf r$, by $(-x,-y,z+\tfrac12)$ or by $(x+\tfrac12,y,-z)$. The NiAs-type cell is hexagonal, $a=6$, $c=8$ bohr, with A at the origin, B at $(0,0,\tfrac12)$ and ligands at $(\tfrac13,\tfrac23,\tfrac14)$, $(\tfrac23,\tfrac13,\tfrac34)$.

| cell | class | flips/ops | $\Delta_1(\Gamma)$, Ha | max $\lvert\Delta_1\rvert$, Ha | $M$ |
|---|---|---|---|---|---|
| rutile, parallel | I | 0/16 | $-0.335$ | 0.485 | 1.00 |
| rutile, distorted | I | 0/8 | 0.030 | 0.034 | $-0.14$ |
| no ligands | II | 16/32 | 0 | 0 | 0 |
| inversion | II | 1/2 | 0 | 0 | 0 |
| rutile, antiparallel | III | 8/16 | 0 | $6.2\times10^{-4}$ | 0 |
| screw | III | 1/2 | 0 | $2.2\times10^{-4}$ | 0 |
| glide | III | 1/2 | 0 | $2.5\times10^{-4}$ | 0 |
| NiAs type | III | 12/24 | 0 | $3.4\times10^{-4}$ | 0 |

The maxima are taken over the mesh.

**Class I.** The distorted cell has antiparallel moments but no flip. Its site moments are $0.381$ and $-0.492$, with sum $-0.111$; the total is $-0.1425$, so the ligands carry about $-0.03$. These are values on the $12^3$ mesh; on $24^3$ and $36^3$ meshes the total is $-0.1415$, a shift of 0.001. At two electrons per cell a gap of 0.25 Ha separates the first band of each spin from the second, and $M$ is of order $10^{-13}$, below the scale $e^{-\text{gap}/2kT}\approx e^{-25}\sim10^{-11}$ of thermal occupation across the gap. The Hamiltonian is the same at both fillings, so $\Delta_1(\Gamma)=0.030$ Ha persists. This is the compensated ferrimagnet of section 6.

**Class II.** Without ligands the translation $(\tfrac12,\tfrac12,\tfrac12)$ becomes a flip, and all bands are degenerate while the site moments are $\pm0.50$. The inversion cell has site moments $\pm0.49$, a single flip, and the same degeneracy. With the imaginary hopping of section 5 and $\lambda=0.01$ Ha, the relation $\varepsilon_\uparrow(\mathbf k)=\varepsilon_\downarrow(-\mathbf k)$ is asserted to survive, and the largest splitting found at random points is 0.0199 Ha, just under the bound $2\lambda=0.02$ Ha.

**Class III.** The site moments are opposite, between 0.44 and 0.48 in size, and $M=0$ in these metallic states. The screw and glide crystals have no inversion centre, yet their bands obey (2) and their Laue group is $2/m$ with $H_0=\bar1$. Degeneracy on all axes and planes fixed by $\pm A$ is asserted, including the plane $k_z=0$ of the screw cell, which has no mirror. The power law is measured as $\log_2$ of the ratio of the splittings at $|\mathbf k|=0.02$ and $0.01$ bohr$^{-1}$ over a set of random directions. It gives 1.998, 1.999 and 1.997 for the rutile, screw and glide cells, where $\ell=2$, and 3.997 for the NiAs type, where $G=6/mmm$, $H_0=\bar3m$, $\ell=4$. A small offset is expected: for $\Delta\propto k^\ell(1+\beta k^2)$ the ratio between $2k$ and $k$ gives $\ell+\log_2[(1+4\beta k^2)/(1+\beta k^2)]\approx\ell+3\beta k^2/\ln2$. The part of $\Delta_1$ outside the span of the covariant polynomials is at most $3.5\times10^{-4}$ relative to the norm of $\Delta_1$ over these directions.

Over all bands the largest splittings on the $12^3$ mesh, which are lower bounds to the maxima over the zone, are $2.1\times10^{-2}$, $8.7\times10^{-3}$, $6.5\times10^{-3}$ and $1.3\times10^{-2}$ Ha, some 25 to 40 times those of band 1 on the same mesh. A $30^3$ mesh raises the last value to $1.4\times10^{-2}$ Ha and its ratio to 42. Symmetry says nothing on size.

## 10. The d-wave coefficient of the rutile-type cell

**Symmetry.** The operation $\{C_{4z}|\tfrac12\tfrac12\tfrac12\}$, with $C_{4z}(x,y,z)=(-y,x,z)$, sends A to B and $(u,u,0)$ to $(\tfrac12-u,\tfrac12+u,\tfrac12)$, a ligand site; it is a flip. The bare translation sends $(u,u,0)$ to $(\tfrac12+u,\tfrac12+u,\tfrac12)$, which is empty, and the inversion that exchanges A and B sends it to $(\tfrac12-u,\tfrac12-u,\tfrac12)$, also empty. The mirrors $x\leftrightarrow y$ and $z\to-z$ keep A in place and preserve the spin. The search finds $G=4/mmm$, $H_0=mmm$.

By (2) the expansion of band 1 has no linear terms. The mirror $z\to-z$ removes $k_xk_z$ and $k_yk_z$, and $x\leftrightarrow y$ equates the coefficients of $k_x^2$ and $k_y^2$:

$$\varepsilon_{1\uparrow}=\varepsilon_0+\alpha(k_x^2+k_y^2)+\zeta k_z^2+\kappa\,k_xk_y+O(k^4),\qquad\kappa=\partial_x\partial_y\varepsilon_{1\uparrow}\big|_\Gamma .$$

By (3), $\varepsilon_{1\downarrow}(\mathbf k)=\varepsilon_{1\uparrow}(C_{4z}^{-1}\mathbf k)$ with $C_{4z}^{-1}\mathbf k=(k_y,-k_x,k_z)$. Only the last term changes, to $-\kappa k_xk_y$. Therefore

$$\Delta_1=C\,k_xk_y+O(k^4),\qquad C=2\kappa .$$

**Perturbation theory.** Expand $H_\uparrow(\mathbf k)=H_\uparrow(0)+V$. The terms of $V$ that can produce $k_xk_y$ are $k_xH_x+k_yH_y+k_xk_yH_{xy}$, and differentiating $e^{i\mathbf k\cdot\mathbf d}$ at $\mathbf k=0$ gives

$$[H_x]_{ij}=\sum_{\mathbf d}i\,d_x\,t,\qquad [H_y]_{ij}=\sum_{\mathbf d}i\,d_y\,t,\qquad[H_{xy}]_{ij}=-\sum_{\mathbf d}d_xd_y\,t .$$

For the nondegenerate level $|0\rangle$ of $H_\uparrow(0)$, second-order theory gives $\varepsilon=\varepsilon_0+\langle0|V|0\rangle+\sum_{m\ne0}\langle0|V|m\rangle\langle m|V|0\rangle/(\varepsilon_0-\varepsilon_m)$. The first-order term contributes $\langle0|H_{xy}|0\rangle$ to the coefficient of $k_xk_y$. The second-order numerator contributes $\langle0|H_x|m\rangle\langle m|H_y|0\rangle+\langle0|H_y|m\rangle\langle m|H_x|0\rangle$, and the two products are complex conjugates because $H_x$ and $H_y$ are Hermitian. So

$$\kappa=\langle0|H_{xy}|0\rangle+2\operatorname{Re}\sum_{m\neq0}\frac{\langle0|H_x|m\rangle\langle m|H_y|0\rangle}{\varepsilon_0-\varepsilon_m}.$$

**Numbers.** Both spins have $\varepsilon_0=-0.433149$ Ha. For spin up,

$$\kappa=-0.04881+0.05855=0.00974\ \text{Ha bohr}^2,\qquad C=2\times0.00974=0.01948\ \text{Ha bohr}^2 .$$

For spin down both terms appear with reversed sign, as the flip requires. Direct diagonalization at $k_x=k_y=0.004$ bohr$^{-1}$ gives $\Delta_1/(k_xk_y)=0.01948$ Ha bohr$^2$. The two terms largely cancel, the result being a sixth of the larger one. The digits therefore belong to the model with its cutoff of 10.5 bohr. Cutoffs of 12, 14 and 18 bohr give $C=0.0230$, $0.0221$ and $0.0222$ Ha bohr$^2$, 14 to 18% more, and raise the splitting at $(\pi/2a)(1,1,0)$ quoted below by about a tenth. The form $C\,k_xk_y$ does not depend on the cutoff. Only their sum has meaning: another choice of Bloch phases, $e^{i\mathbf k\cdot\mathbf a_i}$ on site $i$, is a unitary change that leaves $\varepsilon(\mathbf k)$ alone but alters $H_x$, $H_y$ and $H_{xy}$.

Away from $\Gamma$, at $\mathbf k=(\pi/2a)(1,1,0)$ with $\pi/2a=0.19635$ bohr$^{-1}$, the energies are $\varepsilon_{1\uparrow}=-0.396750$ Ha and $\varepsilon_{1\downarrow}=-0.397129$ Ha, so

$$\Delta_1=3.8\times10^{-4}\ \text{Ha}=10.3\ \text{meV}.$$

At $(\pi/2a)(1,-1,0)$, the image under $C_{4z}^{-1}$, the two energies are interchanged and $\Delta_1=-3.8\times10^{-4}$ Ha.

The quadratic law would give $0.01948\times0.19635^2=7.5\times10^{-4}$ Ha at the first point, about twice the computed value, so it has failed halfway to the zone-boundary point $(\pi/a)(1,1,0)$. It must fail somewhere on this line. The operation $\{m_x|\tfrac12\tfrac12\tfrac12\}$, with $m_x(x,y,z)=(-x,y,z)$, sends A to B and $(u,u,0)$ to $(\tfrac12-u,\tfrac12+u,\tfrac12)$, so it is a flip. On the face $k_x=\pi/a$ it maps $\mathbf k$ to $\mathbf k-(2\pi/a,0,0)$, and all bands are degenerate on the whole face, which the program asserts. The same flip and its partner in $y$ make $\Delta_1$ odd in $k_x$ and in $k_y$, so at $k_z=0$ it is a series in $\sin(mk_xa)\sin(nk_ya)$. If only the term $m=n=1$ of section 1 were present, matching at small $k$ would fix it as $(C/a^2)\sin(k_xa)\sin(k_ya)$, equal to $0.01948/64=3.0\times10^{-4}$ Ha at this point. That is about 20% below the computed $3.8\times10^{-4}$ Ha, relative to the latter, so higher harmonics are present. They need not be large: with coefficients $b_{mn}$ the small-$k$ limit gives $C/a^2=\sum_{mn}mn\,b_{mn}$, which weights them by $mn$, while at this point every term with even $m$ or $n$ vanishes.

## 11. Where the result stops

Spin-orbit coupling ties $S$ to $R$ and removes the spin-only group, so $s$ is in general no longer a band label and the proof of (2) fails; evenness in $\mathbf k$ then needs an operation of its own, such as a spin-preserving inversion. What remains are operations of the magnetic space group. An inversion flip survives as the product of inversion and $T$, which fixes $\mathbf k$, is antiunitary and squares to $-1$; the twofold degeneracy at every $\mathbf k$ then persists. The test term of section 5 breaks this product, since $T$ leaves $s\sin(k_zc)$ unchanged and the inversion reverses it. A translation flip survives as translation times $T$, which relates $\mathbf k$ to $-\mathbf k$ only and by itself no longer forces degeneracy at a general $\mathbf k$. In class III the proof of $M=0$ used a spin half turn independent of $R$, so a small relativistic moment is no longer excluded by it. The classification describes the bands on energy scales above the spin-orbit terms.

For non-collinear order the sign $\eta$ is replaced by a full spin rotation, and for incommensurate order the lattice $\Lambda$ is missing in at least one direction; neither case is covered. The class belongs to the magnetic state and not to the crystal alone: the same rutile-type cell is class I with parallel and class III with antiparallel moments. Which state is realized is a question of energy that symmetry does not answer.

The program and its output follow.

## Table of computed values

```
Class III spin Laue groups: G, H, lowest degree l, number of polynomials, forced planes
  G=2/m    H=-1   l=2 polys=2 planes=1
  G=mmm    H=2/m  l=2 polys=1 planes=2
  G=4/m    H=2/m  l=2 polys=2 planes=0
  G=4/mmm  H=4/m  l=4 polys=1 planes=4
  G=4/mmm  H=mmm  l=2 polys=1 planes=2
  G=-3m    H=-3   l=4 polys=1 planes=3
  G=6/m    H=-3   l=4 polys=2 planes=1
  G=6/mmm  H=6/m  l=6 polys=1 planes=6
  G=6/mmm  H=-3m  l=4 polys=1 planes=4
  G=m-3m   H=m-3  l=6 polys=1 planes=6
number of inequivalent class III groups: 10
t(d)=-0.05*exp(-(d-3.5)/1.0) Ha, d in bohr, cutoff 10.5 bohr
J=0.3 Ha, eps_X=0.2 Ha, kT=0.005 Ha, mesh 12^3
tetragonal a=8.0 c=5.0 bohr, u=0.3, distorted u2=0.27; hexagonal a=6.0 c=8.0 bohr
inversion cell, fractional: M up (0.13, 0.21, 0.17), X (0.38, -0.27, 0.31)
screw cell, fractional: M up (0.15, 0.22, 0.1), X (0.41, -0.12, 0.33)
glide cell, fractional: M up (0.1, 0.2, 0.15), X (0.33, 0.58, 0.28)
per structure: Delta in Ha, moments in electrons per cell at 1 electron per cell
rutile parallel: class I, ops=16, flips=0, G=4/mmm, H=4/mmm
   Delta1(Gamma)=-3.35e-01 max|Delta1|=4.851e-01 max|Delta|=5.149e-01
   M=1.000e+00 m_A=0.4476 m_B=0.4476
rutile distorted: class I, ops=8, flips=0, G=mmm, H=mmm
   Delta1(Gamma)=2.99e-02 max|Delta1|=3.427e-02 max|Delta|=7.723e-02
   M=-1.425e-01 m_A=0.3809 m_B=-0.4919
no ligands: class II, ops=32, flips=16, G=4/mmm, H=4/mmm
   Delta1(Gamma)=0.00e+00 max|Delta1|=2.220e-16 max|Delta|=2.220e-16
   M=5.551e-17 m_A=0.4996 m_B=-0.4996
inversion: class II, ops=2, flips=1, G=-1, H=-1
   Delta1(Gamma)=0.00e+00 max|Delta1|=4.996e-16 max|Delta|=5.551e-16
   M=2.259e-16 m_A=0.4912 m_B=-0.4912
rutile antipar: class III, ops=16, flips=8, G=4/mmm, H=mmm l=2 exponent=1.998 shape resid=3.5e-04
   Delta1(Gamma)=1.11e-16 max|Delta1|=6.240e-04 max|Delta|=2.101e-02
   M=2.498e-16 m_A=0.4372 m_B=-0.4372
screw: class III, ops=2, flips=1, G=2/m, H=-1 l=2 exponent=1.999 shape resid=3.0e-04
   Delta1(Gamma)=-1.67e-16 max|Delta1|=2.163e-04 max|Delta|=8.675e-03
   M=-2.303e-16 m_A=0.4829 m_B=-0.4829
glide: class III, ops=2, flips=1, G=2/m, H=-1 l=2 exponent=1.997 shape resid=1.8e-04
   Delta1(Gamma)=3.33e-16 max|Delta1|=2.515e-04 max|Delta|=6.469e-03
   M=2.784e-16 m_A=0.4847 m_B=-0.4847
NiAs type: class III, ops=24, flips=12, G=6/mmm, H=-3m l=4 exponent=3.997 shape resid=4.5e-05
   Delta1(Gamma)=3.89e-16 max|Delta1|=3.412e-04 max|Delta|=1.342e-02
   M=-3.310e-16 m_A=0.4702 m_B=-0.4702
distorted rutile, 2 electrons: gap=0.2508 Ha, M=1.5e-13 electrons per cell
inversion cell with s*lambda*sin(kz c), lambda=0.01 Ha: max|Delta|=0.0199 Ha
spin +1: eps1(Gamma)=-0.433149 Ha, <Hxy>=-0.04881, sum term=0.05855 Ha bohr^2
spin -1: eps1(Gamma)=-0.433149 Ha, <Hxy>=0.04881, sum term=-0.05855 Ha bohr^2
C=2 d2eps_up/dkx dky=0.01948; Delta1/(kx ky) at kx=ky=0.004/bohr: 0.01948 Ha bohr^2
pi/2a=0.19635 1/bohr
k=(pi/2a)(1,+1,0): up -0.396750, down -0.397129, Delta1=0.000380 Ha = 10.33 meV
k=(pi/2a)(1,-1,0): up -0.397129, down -0.396750, Delta1=-0.000380 Ha = -10.33 meV
```
